\section*{High-frequency capacitance of an inverted MOS surface with a frozen electron profile}

The semiconductor capacitance of a p-type MOS structure is derived here for a signal during which the electron density keeps its dc value at every point. In strong inversion this capacitance tends to a constant, and that constant lies below the value obtained from the depletion width at a band bending of $2\phi_B$.

\subsection*{Premises and conventions}

\begin{itemize}
\item The semiconductor fills $x>0$, with its surface at $x=0$ and a neutral bulk at large $x$. The problem is one-dimensional, the doping is uniform and fully ionised, and the permittivity is $\varepsilon_s$.
\item The dc state is thermal equilibrium. Both carriers obey Boltzmann statistics at every band bending.
\item The potential $\psi(x)$ is zero in the bulk and positive in depletion and inversion. Its scaled form is $u=q\psi/k_BT$, with surface value $u_s$.
\item $N$ is the hole density of the neutral bulk, $n_i$ the intrinsic density, $u_B=\ln(N/n_i)$, and $\phi_B=k_BTu_B/q$. The number $u_B$ is large.
\item Under the small signal the holes stay in equilibrium with the bulk, while the electron density does not change at any $x$.
\end{itemize}

Lengths are measured in units of the extrinsic Debye length,
\begin{equation}
L_D=\sqrt{\frac{\varepsilon_s k_BT}{q^2N}},\qquad y=\frac{x}{L_D},\label{eq:LD}
\end{equation}
and a prime denotes $d/dy$.

\subsection*{Step 1: the dc profile}

With $\lambda=e^{-2u_B}=(n_i/N)^2$, the carrier densities are
\begin{equation}
p=Ne^{-u},\qquad n=\frac{n_i^2}{N}e^{u}=N\lambda e^{u}.
\end{equation}
Bulk neutrality fixes the net acceptor density at $N(1-\lambda)$, which is $N$ once $\lambda$ is dropped against 1. Poisson's equation becomes
\begin{equation}
u''=1-e^{-u}+\lambda\left(e^{u}-1\right).\label{eq:poisson}
\end{equation}
Multiply by $u'$ and integrate from the bulk, where $u=u'=0$. Since $u$ falls with increasing $y$, the negative root applies:
\begin{equation}
u'=-F(u),\qquad F^2=2\left[u-1+e^{-u}+\lambda\left(e^{u}-u-1\right)\right].\label{eq:F}
\end{equation}

\subsection*{Step 2: the small-signal equation}

Let the signal change $u$ by a small amount $v(y)$. The holes respond by $\delta p=-Ne^{-u}v$. The electrons are frozen, so $\delta n=0$, and the acceptor charge is fixed. Linearising Poisson's equation gives
\begin{equation}
v''=e^{-u(y)}\,v,\qquad v\to0\ \text{in the bulk}.\label{eq:v}
\end{equation}
The dc electrons still enter through the profile $u(y)$, but they contribute no term of their own to the response.

By Gauss's law the semiconductor charge per area is $Q_s=\varepsilon_s\,d\psi/dx$ at $x=0$. Its capacitance per area is therefore
\begin{equation}
C_s=-\frac{\delta Q_s}{\delta\psi_s}=\frac{\varepsilon_s}{L_D\,w},\qquad w=-\frac{v(0)}{v'(0)}.\label{eq:Cs}
\end{equation}
The task is to find the scaled width $w$.

\subsection*{Step 3: solving in two regions}

Divide the semiconductor at the plane $y_m$ where $u=u_B$. There $p=n=n_i=Ne^{-u_B}$. On the bulk side the electron density is at most $Ne^{-u_B}$, and on the surface side the hole density is at most $Ne^{-u_B}$. Dropping the smaller carrier density on each side causes errors that carry the factor $e^{-u_B}$, multiplied at most by powers of $u_B$. For large $u_B$ they vanish faster than any power of $1/u_B$.

\textbf{Bulk side.} Without electrons, $u''=1-e^{-u}$. Differentiating once gives
\begin{equation}
(u')''=e^{-u}u'.
\end{equation}
This is the equation for $v$, and $u'$ vanishes in the bulk. The decaying solution is unique up to a factor, so $v=-c\,u'$ with constant $c$. At the dividing plane
\begin{equation}
-\frac{v}{v'}=-\frac{u'}{u''}=\frac{\sqrt{2(u_B-1+e^{-u_B})}}{1-e^{-u_B}}\;\to\;\sqrt{2(u_B-1)},
\end{equation}
where the arrow means that terms in $e^{-u_B}$ are dropped.

\textbf{Surface side.} Without holes, $v''=0$. The slope $v'$ is constant and $v$ is linear, so $-v/v'$ grows by exactly the distance travelled towards the surface:
\begin{equation}
w=\sqrt{2(u_B-1)}+y_m.
\end{equation}
The distance $y_m$ follows from $dy=-du/F$. Dropping the small terms in $F$ gives
\begin{equation}
w=\sqrt{2(u_B-1)}+\int_{u_B}^{u_s}\frac{du}{\sqrt{2\left(u-1+\lambda e^{u}\right)}}.\label{eq:w}
\end{equation}

\subsection*{Step 4: why the capacitance saturates}

The integrand in \eqref{eq:w} is smaller than $e^{u_B-u/2}/\sqrt2$. The part of the integral beyond a given $u_s$ therefore obeys
\begin{equation}
\int_{u_s}^{\infty}\frac{du}{\sqrt{2(u-1+\lambda e^u)}}<\sqrt2\,e^{u_B-u_s/2}.
\end{equation}
As $u_s$ rises, $w$ increases towards a finite limit $w_\infty$, and $C_s$ falls towards $\varepsilon_s/(L_Dw_\infty)$. The dc electrons cause this saturation: they steepen the potential near the surface, so further band bending takes up little additional distance.

\subsection*{Step 5: evaluating the limit}

Let $u_0>2u_B$ be the point where the two terms under the root in \eqref{eq:w} are equal, and let $a$ be their common value:
\begin{equation}
a=u_0-1=\lambda e^{u_0}\quad\Longrightarrow\quad u_0=2u_B+\ln a.\label{eq:u0}
\end{equation}
Such a point exists and is unique. At $u=2u_B$ the exponential term equals 1 and is smaller than $2u_B-1$. Beyond that point the convex function $\lambda e^u-u+1$ starts negative and ends positive, so it crosses zero once.

The first term of \eqref{eq:w} can be written as
\begin{equation}
\sqrt{2(u_B-1)}=\sqrt{2a}-\int_{u_B}^{u_0}\frac{du}{\sqrt{2(u-1)}}.
\end{equation}
Insert this and set $u=u_0+t$, so that $u-1=a+t$ and $\lambda e^u=ae^t$. Then
\begin{equation}
w_\infty=\sqrt{2a}+\frac{I}{\sqrt{2a}},
\end{equation}
\begin{equation}
\begin{aligned}
I={}&\int_{u_B-u_0}^{0}\left[\frac{1}{\sqrt{1+t/a+e^t}}-\frac{1}{\sqrt{1+t/a}}\right]dt\\
&+\int_0^\infty\frac{dt}{\sqrt{1+t/a+e^t}}.
\end{aligned}
\end{equation}

For negative $t$, put $A=1+t/a$. The bracket has magnitude at most $e^tA^{-3/2}/2$, and $A\ge(u_B-1)/a$, which tends to $1/2$ for large $u_B$. For positive $t$ the integrand is at most $e^{-t/2}$. Both integrals therefore receive their contributions from bounded $t$, and dropping $t/a$ changes $I$ by a term of order $1/a$. The lower limit may be moved to $-\infty$ with an exponentially small change.

The remaining integrals have an elementary antiderivative:
\begin{equation}
\frac{d}{dt}\,G(t)=\frac{1}{\sqrt{1+e^t}},\qquad G(t)=\ln\frac{\sqrt{1+e^t}-1}{\sqrt{1+e^t}+1}.
\end{equation}
For $t\to\infty$, $G\to0$. For $t\to-\infty$, the argument of the logarithm divided by $e^t$ tends to $1/4$, so $G-t\to-\ln4$. Hence
\begin{equation}
I=\left[G(0)+\ln4\right]+\left[0-G(0)\right]+O(1/a)=\ln4+O(1/a).
\end{equation}
Squaring $w_\infty$ yields
\begin{equation}
\frac{w_\infty^2}{2}=a+\ln4+O(1/a).\label{eq:w2}
\end{equation}

\subsection*{Step 6: the effective band bending}

An electron-free depletion layer with band bending $u$ has scaled width $\sqrt{2(u-1)}$ when $e^{-u}$ is dropped, as Step 3 showed. It is therefore natural to write $w_\infty^2/2=u_e-1$. Equations \eqref{eq:u0} and \eqref{eq:w2} then give
\begin{equation}
u_e=u_0+\ln4+O(1/a)=2u_B+\ln(4a)+O(1/a).
\end{equation}
Because $a=u_e-1-\ln4+O(1/a)$, replacing $a$ by $u_e-1$ inside the logarithm changes the result by a term of order $1/u_B$. With terms of that order dropped, $u_e$ is the root above $2u_B$ of
\begin{equation}
u_e=2u_B+\ln\left[4(u_e-1)\right],\label{eq:ue}
\end{equation}
and the saturated capacitance is
\begin{equation}
C_{s,\infty}=\frac{\varepsilon_s}{L_D\sqrt{2(u_e-1)}}.\label{eq:result}
\end{equation}
An error of order $1/u_B$ in $u_e$ is a relative error of order $1/u_B^2$ in the capacitance.

For comparison, the depletion approximation at a band bending of $2\phi_B$ gives
\begin{equation}
W_{\max}=\sqrt{\frac{2\varepsilon_s(2\phi_B)}{qN}}=L_D\sqrt{4u_B}.
\end{equation}
By \eqref{eq:ue}, $u_e-1$ exceeds $2u_B$ when $\ln[4(u_e-1)]>1$, and this holds for large $u_B$. Therefore $C_{s,\infty}<\varepsilon_s/W_{\max}$.

\subsection*{Numerical illustration}

Take p-type silicon with $N=$ 10¹⁸ cm$^{-3}$ at 300 K. The relative permittivity is the compiled value 11.7 (Ioffe Institute). The intrinsic density is an assumed model parameter, $n_i=$ 10¹⁰ cm$^{-3}$, so the results below belong to this model.

\begin{enumerate}
\item Equation \eqref{eq:LD} gives $L_D=$ 4.09 nm, and the doping gives $u_B=$ 18.42.
\item The root of \eqref{eq:ue} is $u_e=$ 41.94, compared with $2u_B=$ 36.84.
\item The effective width $L_D\sqrt{2(u_e-1)}$ is 37.0 nm, and \eqref{eq:result} gives $C_{s,\infty}=$ 0.00280 F/m$^2$.
\item The depletion approximation at $2\phi_B$ gives $W_{\max}=$ 35.1 nm and $\varepsilon_s/W_{\max}=$ 0.00295 F/m$^2$.
\end{enumerate}

Numerical integration of \eqref{eq:w} for $u_s\to\infty$ gives $w_\infty=$ 9.044, while the closed result gives $\sqrt{2(u_e-1)}=$ 9.049. The two differ by 0.05 percent. In this model, freezing the electron profile places the saturated semiconductor capacitance 5.1 percent below the value calculated from $W_{\max}$.